# Why carbon 1s alignment leaves a differentially charged band offset wrong

**Q:** My HfO₂ film charges under the x-ray beam. I move each spectrum until adventitious C 1s sits at 284.8 eV, then take the valence-band offset from the Hf 4f and Si 2p lines. The carbon lies on the film and charges with it, so the alignment should remove the charging error. What is left to worry about?

**A:** Let us follow one spectrum containing all three lines. Binding energies are positive and referred to the spectrometer's Fermi level, to which the Si is grounded. An electron (charge $-e$) leaving a place at electrostatic potential $\phi$ loses kinetic energy $e\phi$ on its way out. Its apparent binding energy is therefore

$$E^{\rm obs}=E+e\phi ,$$

where $E$ is the neutral value. Positive trapped charge moves lines to higher binding energy.

Take two layers, the film at potential $\phi_f$ and the substrate at $\phi_s$, with carbon at $\phi_C$. Placing carbon at a reference $E_{\rm ref}$ subtracts one number from the whole energy axis:

$$A=E_C+e\phi_C-E_{\rm ref}.$$

The aligned lines are

$$E_f^{\rm al}=E_f+e(\phi_f-\phi_C)+E_{\rm ref}-E_C,$$
$$E_s^{\rm al}=E_s+e(\phi_s-\phi_C)+E_{\rm ref}-E_C .$$

Subtract the second from the first. Both $\phi_C$ and $E_{\rm ref}-E_C$ cancel:

$$E_f^{\rm al}-E_s^{\rm al}=E_f-E_s+e(\phi_f-\phi_s).$$

This is also the separation before alignment. If the whole sample floats to one potential, $\phi_f=\phi_s$ and the separation is right, but it was right before you touched the axis.

**Q:** The film line does land near its neutral position, though. Doesn't that help the offset?

**A:** It puts the error on the other line. If $\phi_f=\phi_C$ and $\phi_s=0$, with the correct neutral carbon energy as reference, the film line is fully corrected. The substrate line, which was right, is moved by $-e\phi_C$.

The offset inherits the error in full. Let $D_f$ and $D_s$ be the core-to-valence-edge separations of film and substrate, known from bulk-like samples without differential shifts. The valence edges lie at binding energies $E_f-D_f$ and $E_s-D_s$. Counting the offset positive when the film edge is deeper,

$$\Delta E_v=(E_f-D_f)-(E_s-D_s)=(E_f-E_s)-D_f+D_s .$$

Since $D_f$ and $D_s$ are fixed, inserting the observed separation gives an error

$$\delta=\Delta E_v^{\rm app}-\Delta E_v=e(\phi_f-\phi_s).$$

The conduction-band offset is $\Delta E_c=E_{g,f}-E_{g,s}-\Delta E_v$, so at fixed gaps its error is $-\delta$.

**Q:** A real film has no single potential. Can you get $\phi_f$ from the charge?

**A:** Yes, once the charge profile is specified. Let the film have thickness $d$ and permittivity $\kappa$, with $N$ positive charges per unit area spread uniformly through it. Beneath it is an uncharged interlayer of thickness $t$ and permittivity $\kappa_i$, then Si. Put the zero of potential at the Si surface and treat the Si as an equipotential for now. Depth $z$ runs inward from the film surface, and I assume no field above that surface.

In Gaussian units Poisson's equation in the film is

$$\kappa\phi''=-\frac{4\pi eN}{d}.$$

With $\phi'(0)=0$, one integration gives $\phi'=-4\pi eNz/(\kappa d)$. Integrating from $z$ to $d$,

$$\phi(z)=\phi(d)+\frac{2\pi eN}{\kappa d}(d^2-z^2).$$

All the charge lies above the interlayer, so the displacement there is $4\pi eN$, the field is $4\pi eN/\kappa_i$, and $\phi(d)=4\pi eNt/\kappa_i$. Hence

$$e\phi(z)=U_i+U_f\left(1-\frac{z^2}{d^2}\right),$$
$$U_i=\frac{4\pi e^2Nt}{\kappa_i},\qquad U_f=\frac{2\pi e^2Nd}{\kappa}.$$

Carbon, at $z=0$, shifts by $U_i+U_f$. The film line samples all depths with weight $e^{-z/L}$, where $L$ is the escape length at normal emission. For small shifts compared with the linewidth, its fitted centre follows the weighted mean potential, so

$$\delta=U_i+U_f\left(1-\frac{\langle z^2\rangle}{d^2}\right).$$

Write $a=d/L$. Two integrations by parts give the numerator of the average, and the normalization is elementary:

$$\int_0^d z^2e^{-z/L}dz=L^3\left[2-e^{-a}(a^2+2a+2)\right],$$
$$\int_0^d e^{-z/L}dz=L(1-e^{-a}),$$
$$\langle z^2\rangle=L^2\,\frac{2-e^{-a}(a^2+2a+2)}{1-e^{-a}} .$$

For $L\ll d$, $\langle z^2\rangle/d^2\to0$: the film line follows carbon and $\delta\to U_i+U_f$. For $L\gg d$ the weighting is uniform, $\langle z^2\rangle/d^2\to1/3$, and $\delta\to U_i+2U_f/3$. Neither limit removes the error.

**Q:** How large is it for a stack like mine?

**A:** Take 10 nm of HfO₂ on 2 nm of SiO₂ on n-type Si, measured with hard x-rays so that Si 2p remains visible. Rough values are $\kappa=20$, $\kappa_i=3.9$ and $L=7$ nm. I choose $N=2\times10^{12}$ cm⁻², which is 0.02 nm⁻². With $e^2=1.44$ eV nm,

$$U_i=\frac{4\pi(1.44)(0.02)(2)}{3.9}=0.186\ {\rm eV},$$
$$U_f=\frac{2\pi(1.44)(0.02)(10)}{20}=0.090\ {\rm eV}.$$

Carbon shifts by 0.276 eV. The escape weighting gives $\langle z^2\rangle/d^2=0.224$, so

$$\delta=0.186+0.090(1-0.224)=0.256\ {\rm eV}.$$

The interlayer supplies most of this, although it is thinner than the film and holds no charge: it carries the full displacement at a low permittivity.

Now follow the lines. I choose neutral positions of 18.000 eV for Hf 4f, 99.700 eV for Si 2p and 285.100 eV for C 1s. Summing Gaussian emission from all depths and fitting one peak per line gives 18.256, 99.700 and 285.376 eV. Placing carbon at 284.800 eV subtracts 0.576 eV, leaving Hf 4f at 17.680 eV and Si 2p at 99.124 eV. With $D_f=14.2$ eV and $D_s=98.8$ eV,

$$\Delta E_v^{\rm app}=17.680-99.124-14.2+98.8=3.156\ {\rm eV}.$$

The raw lines give the same 3.156 eV. The true offset in this example is 2.900 eV. With gaps of 5.7 and 1.12 eV, the conduction offset comes out as 1.424 eV instead of 1.680 eV.

**Q:** Part of that 0.576 eV came from using 284.8 eV when neutral carbon was at 285.1 eV. Would the right reference save me?

**A:** It would improve the absolute positions. Hf 4f would then miss its neutral position by $-0.020$ eV, which looks like a successful correction, while Si 2p would miss by $-0.276$ eV. Their difference is still $-0.020+0.276=0.256$ eV.

**Q:** Then I'll use the carbon shift as a voltmeter: measure 0.276 eV and subtract the matching offset error.

**A:** The carbon shift gives the potential at one place. You need the difference between two others, and that depends on where the charge is. Hold the carbon shift at 0.276 eV and change the arrangement:

- If the whole sample floats, the error is zero.
- If the charge is a sheet on the film surface, the film field is uniform and the potential falls linearly with depth. The error is 0.224 eV.
- If the charge fills the film uniformly, the error is 0.256 eV.
- If the charge is a sheet at the bottom of the film, there is no field in the film. All of it shares carbon's potential, and the error is 0.276 eV.

In these four cases the same carbon position accompanies offset errors from zero to 0.276 eV. That is not an upper bound: negative charge on the surface, as from charge compensation, lowers carbon's potential more than the film's. Twice the uniform film charge under a negative surface sheet that restores the 0.276 eV carbon shift gives an error of 0.288 eV.

**Q:** My peaks haven't broadened. Doesn't that rule out differential charging?

**A:** No. For uniform charge, the weighted standard deviation of the potential within the film is 0.023 eV. Independent widths add in quadrature, so a line of standard deviation 0.400 eV becomes $\sqrt{0.400^2+0.023^2}\approx0.401$ eV. Most of the potential difference lies across the interlayer, where it separates the lines without widening the Hf line.

**Q:** Is there any way to use the carbon line, then?

**A:** Yes, with additional information. Vary the amount of trapped charge, for instance through the x-ray flux, and suppose its depth profile keeps its shape while the Si stays a grounded equipotential. Every potential then scales with $N$, and

$$\Delta E_v^{\rm app}=\Delta E_v+r\,(E_C^{\rm obs}-E_C),\qquad r=\frac{\bar\phi_f}{\phi_C},$$

where $\bar\phi_f$ is the weighted film potential. Here $r=0.256/0.276\approx0.93$. The line must be extrapolated to $E_C$, the neutral carbon position on this very stack. With equipotential Si, doing so returns 2.900 eV. Extrapolating to the handbook 284.8 eV instead gives $2.900+0.927(284.8-285.1)=2.622$ eV, an error of the opposite sign.

Finding $E_C$ requires data that reach the uncharged state, for example the start of exposure if charging is slow enough to follow. Fixed charge present before exposure survives this procedure and leaves its own potential difference. A separation that does not change with flux is not proof of neutrality either, since saturated traps would also keep it constant.

**Q:** You treated the Si as an equipotential and let the charge stay put. How safe is that?

**A:** Neither assumption is safe if you need the offset to a few hundredths of an eV. The positive film charge draws electrons to the Si surface. Let $x$ be depth into the Si and $\psi(x)=e[\phi(x)-\phi(0)]$. For Boltzmann electrons of surface density $n_0$, with doping neglected,

$$\psi''=\frac{4\pi e^2n_0}{\kappa_s}e^{\psi/k_BT},\qquad \psi'(0)=-\frac{4\pi e^2N}{\kappa_s}.$$

Try $\psi=-2k_BT\ln(1+x/x_0)$. Then $\psi''=2k_BT/(x+x_0)^2$, while the right side is $(4\pi e^2n_0/\kappa_s)\,x_0^2/(x+x_0)^2$. They agree if $x_0^2=2k_BT\kappa_s/(4\pi e^2n_0)$. The surface slope, $-2k_BT/x_0$, fixes $x_0=2k_BT\kappa_s/(4\pi e^2N)$.

Averaging $\psi$ with a Si escape length of 10 nm, at 300 K and $\kappa_s=11.7$, puts the weighted mean of $e\phi$ in the Si 0.084 eV below its interface value. Since $\phi_s$ enters $\delta$ with a minus sign, the error grows to $0.256+0.084=0.340$ eV. The surface density is 0.425 of the effective band density, but Fermi-Dirac statistics change the shift by only about 0.001 eV. Quantum confinement matters more, because $x_0$ is under 2 nm and the electrons are pushed away from the interface: a self-consistent Schrödinger-Poisson solution for Si(100) at $10^{16}$ cm⁻³ doping gives about 0.11 eV, for a total error near 0.37 eV. Neglecting the doping changes little up to about $10^{16}$ cm⁻³; heavier n-type doping screens the tail of the potential and reduces the shift. Band bending also spoils the flux extrapolation, because it shifts C 1s against the Fermi level and is not proportional to $N$. With classical accumulation, a straight-line fit over 25 to 100% of the charge, extrapolated to the neutral carbon position, returns about 2.83 eV at $6\times10^{15}$ cm⁻³ doping and 2.88 eV at $10^{17}$ cm⁻³, instead of 2.900 eV.

Tunnelling works the other way. Electrons from the Si conduction edge can neutralize traps near the interlayer. With attempt rate $\nu$ and exposure time $\tau$, a simple WKB estimate gives the depth $s$ of film, measured up from the interlayer, that is cleared of positive charge:

$$\nu\tau\,e^{-2(q_it+q_fs)}=1,\qquad q=\frac{\sqrt{2m^*B}}{\hbar}.$$

Taking logarithms,

$$s=\frac{\ln(\nu\tau)-2q_it}{2q_f}.$$

For rough barriers $B$ of 3.1 eV in SiO₂ and 1.68 eV in HfO₂, masses $m^*$ of 0.4 and 0.2 electron masses, $\nu=10^{13}$ s⁻¹ and $\tau=1000$ s, $s=2.36$ nm. Removing that charge, with the density elsewhere unchanged, lowers the equipotential-Si error to 0.207 eV. Adding the accumulation shift recomputed for the smaller charge gives 0.281 eV. The closeness to 0.256 eV reflects two opposing corrections at these inputs. The tunnelling figures are rough. Including the barrier lowering by the trapped charge and a gradual rather than sharp front gives $s\approx2.6$ nm and 0.201 eV. If the beam recharges neutralized traps, $\tau$ should be the recharging time rather than the exposure time; $\tau=1$ s gives $s=1.2$ nm and 0.232 eV.

**Q:** So would you quote 0.26 eV for a real gate stack?

**A:** No. The materials are those of a real gate stack, but both layers here are thicker than in advanced logic transistors, and the trapped charge is an assumed value that depends on the film, the flux and any charge compensation. At fixed profile, the equipotential-Si error is proportional to $N$. Real stacks break the equipotential and fixed-charge assumptions; for this example, tunnelling alone lowers the estimate to about 0.21 eV and accumulation alone raises it to about 0.34 eV classically, or about 0.37 eV with quantum confinement. These are not bounds: a lighter tunnelling mass in HfO₂, for instance, would lower the first figure further. A thinner interlayer reduces $U_i$ and lets tunnelling reach farther into the film. Breakdown is not the limit here: the peak fields are 0.93 MV/cm in SiO₂ and 0.18 MV/cm in HfO₂, against rough breakdown fields of 10 and 4 MV/cm.

For your spectra, treat C 1s alignment as a choice of common energy zero. The offset needs separate evidence that film and substrate share a potential, or a measured correction for the difference. The numerical output below lists the inputs and results for this stack.

## Computed results

```
Film, interlayer thickness: 10.0, 2.0 nm
Permittivity film, interlayer, Si: 20.0, 3.9, 11.7
Escape length film, interlayer, Si: 7.0, 11.0, 10.0 nm
Trapped areal charge number: 2.00e+12 cm^-2
Gaussian e^2: 1.4400 eV nm
Si signal transmitted by stack: 0.200
Interlayer potential energy drop: 0.186 eV
Film potential energy drop: 0.090 eV
Weighted <z^2>/d^2: 0.224
Carbon shift: 0.276 eV
Mean film shift = offset error delta: 0.256 eV
Core-to-valence film, Si: 14.2, 98.8 eV
Neutral film, Si, C lines: 18.000, 99.700, 285.100 eV
Raw film, Si, C lines: 18.256, 99.700, 285.376 eV
Handbook-aligned film, Si, C lines: 17.680, 99.124, 284.800 eV
Film residual, neutral-C reference: -0.020 eV
Si residual, neutral-C reference: -0.276 eV
True core separation Si-film: 81.700 eV
Aligned core separation Si-film: 81.444 eV
True valence offset: 2.900 eV
Raw valence offset: 3.156 eV
C-aligned valence offset: 3.156 eV
Band gap film, Si: 5.7, 1.12 eV
True conduction offset: 1.680 eV
C-aligned conduction offset: 1.424 eV
Same C shift, floating sample: error: 0.000 eV
Same C shift, surface sheet: error: 0.224 eV
Same C shift, film-bottom sheet: error: 0.276 eV
Slope of offset against C position: 0.927
Offset extrapolated to neutral C: 2.900 eV
Offset extrapolated to handbook C: 2.622 eV
Temperature: 300 K
Neglected Si accumulation adds to error: 0.084 eV
Si surface density / band density: 0.425
Barrier interlayer, film: 3.10, 1.68 eV
Tunnel mass interlayer, film: 0.4, 0.2 m_e
Attempt rate, exposure: 1e+13 s^-1, 1000 s
Film depth emptied by tunnelling: 2.36 nm
Offset error after tunnelling: 0.207 eV
Error with tunnelling and accumulation: 0.281 eV
Peak field interlayer, film: 0.928, 0.181 MV/cm
Rough breakdown interlayer, film: 10, 4 MV/cm
Film potential spread, line sigma: 0.023, 0.400 eV
Film optical permittivity: 4.0
Core-hole image shift at 1 nm depth: 0.054 eV
```
